PROBLEM: A back gate presses on an electron channel

A model fully depleted SOI transistor has an undoped film with assumed thickness t = 10 nm and relative permittivity 12. Below it lies a buried oxide of assumed thickness t_b = 20 nm and relative permittivity 4, without interface charge. Electrons of density N = 5 × 10¹² cm⁻² and assumed normal mass m = 0.9 mₑ occupy one subband at the front surface, z = 0.

A more negative back gate raises the potential drop U from channel to back gate from 1 V to 4 V. The front gate is retuned to keep N fixed. Temperature is 300 K. Find the changes in phonon-limited and roughness-limited mobility, then the effect on the former of heating to 400 K at the second bias.

SOLUTION

1. Effective field

Let F be the field behind the electrons, positive from front to back, and ε the film permittivity. For the drop U, treat the electrons as a sheet at z = 0. Continuity of displacement gives

U = F(t + t_b ε/ε_b).

So F₁ = 1 V / 70.0 nm = 14.3 MV/m and F₂ = 57.1 MV/m.

Pause: what fraction of N does an average electron feel?

Gauss's law gives the field F + (eN/ε)Q(z), where Q is the fraction of electrons beyond z. Averaged over the electrons, Q is 1/2, so

E_eff = F + eN/(2ε).

With eN/ε = 75.4 MV/m, E_eff rises from 52.0 to 94.8 MV/m.

2. Width of the state

Assume an infinite barrier at z = 0, no image potential, and a film treated as a half-space. Take the Fang–Howard trial state ψ = √(b³/2) z exp(−bz/2). The energy per electron, counting each pair once, is

W(b) = ħ²b²/(8m) + 3eF/b + 33e²N/(32εb).

Predict: does a stronger F raise or lower b?

Setting dW/db = 0 gives

b³ = (12me/ħ²)(F + 11eN/(32ε)).

It raises b, from 1.79 to 2.27 nm⁻¹, and the mean depth 3/b shrinks from 1.68 to 1.32 nm.

3. Phonons

Assume elastic deformation-potential scattering by bulk longitudinal phonons in equipartition, within one parabolic valley. With deformation potential D, mass density ρ, sound speed s and density-of-states mass m_d, the golden rule gives

1/τ = [m_d D² k_B T/(ħ³ρs²)] ∫ψ⁴dz, with ∫ψ⁴dz = 3b/16.

This rate is independent of energy, so μ_ph ∝ 1/(bT). Hence

μ_ph,₂/μ_ph,₁ = b₁/b₂ = 0.785.

Heating at fixed F and N multiplies μ_ph by a further 300 K / 400 K = 0.750.

4. Roughness

Pause: how does the scattering amplitude depend on E_eff?

Shift the wall and ψ together by a small Δ in an unchanged potential. The energy changes by eE_effΔ. The golden rule squares this amplitude. With N, T and the roughness spectrum fixed, and screening omitted, μ_SR ∝ E_eff⁻²:

μ_SR,₂/μ_SR,₁ = (E₁/E₂)² = 0.300.

5. Check the exponents

Did you expect μ_ph ∝ E_eff^(−1/3)? That follows if F and N grow by a common factor. Here N is fixed, and the mean exponent is

ln(0.785) / ln(1.82) = −0.402.

It is steeper than −1/3 because b³ weights eN/ε by 11/32, while E_eff weights it by 1/2. In this model, therefore, E_eff alone does not fix μ_ph.